# Why Momentum-Conserving Collisions Push Electrons Below the Wiedemann-Franz Ratio

An engineer who knows the electrical conductivity $\sigma$ of an electron layer can estimate its electronic heat conductivity from the Wiedemann-Franz relation, $\kappa=L_0\sigma T$, with $L_0=(\pi^2/3)(k_B/e)^2$. For the GaAs layer treated below, at 5 K and a sheet conductivity of 25 mS, this gives 3.1 nW/K. The kinetic model gives 1.4 nW/K. Hot electrons would then be cooled by conduction less than half as well as expected, and nothing in the resistance would give a warning.

The cause is a class of collisions that the resistance does not register. When two electrons collide and conserve their total momentum, they can still change the heat they carry.

## One collision

Measure momentum in a fixed unit and energy as $\varepsilon=k^2$. Let electrons with $\mathbf k_1=(3,0)$ and $\mathbf k_2=(0,1)$ scatter into $\mathbf k_3=(0,0)$ and $\mathbf k_4=(3,1)$. Total momentum is $(3,1)$ before and after, and total energy is $9+1=0+10$. If velocity is proportional to momentum, the electric current has not changed. The energy current, proportional to $\sum\mathbf k\,\varepsilon$, has gone from
$$9(3,0)+1(0,1)=(27,1)\quad\text{to}\quad 10(3,1)=(30,10).$$
A single collision may raise or lower this sum. What must be shown is that, near equilibrium, the net effect of all such collisions is to reduce $\kappa$.

## The model

Take one band with $\mathbf v=\mathbf p/m$ in two dimensions, in a uniform sample much wider than the electron mean free paths. Electrons have charge $-e$. Impurities relax any current-carrying disturbance at a rate $\gamma$ that does not depend on energy. Electron-electron collisions conserve number, momentum and energy. Only heat carried by electrons is counted.

Write the distribution as $f=f_0+(-f_0')\phi$, where $f_0$ is the Fermi function and the prime means $\partial/\partial\varepsilon$. Let $x=(\varepsilon-\mu)/k_BT$. In a temperature gradient and a field $\mathbf E$, the drift terms of the Boltzmann equation are
$$\mathbf v\cdot\nabla f_0-e\mathbf E\cdot\mathbf v f_0'=(-f_0')\,\mathbf v\cdot\left[\nabla\mu+e\mathbf E+x\,k_B\nabla T\right].$$
They balance the collision term $-(-f_0')(\gamma+C)\phi$. Hence, along one direction,
$$(\gamma+C)\phi=v\,(F+xX),\qquad F=-eE-\nabla\mu,\quad X=-k_B\nabla T.$$

**The collision operator.** Since $\delta f=f_0(1-f_0)\phi/k_BT$, the quantity $\ln[f/(1-f)]$ changes by $\phi/k_BT$. In equilibrium the forward and backward rates of a collision $1,2\to3,4$ are equal; call this rate $R$. To first order, forward minus backward is therefore $R\,\Delta\phi/k_BT$, with $\Delta\phi=\phi_1+\phi_2-\phi_3-\phi_4$. Define
$$\langle a|b\rangle=2\int\frac{d^2k}{(2\pi)^2}(-f_0')\,ab .$$
The rate $R$ is unchanged when 1 and 2 are exchanged together with 3 and 4, and when initial and final pairs are exchanged. Averaging over the four equivalent labels gives
$$\langle\psi|C|\phi\rangle=\frac{1}{4k_BT}\sum R\,\Delta\psi\,\Delta\phi .$$
So $C$ is symmetric and $\langle\phi|C|\phi\rangle\ge0$. Momentum conservation means $\Delta p=0$, hence $Cp=0$ and, because $v=p/m$, also $Cv=0$.

## The electric current

With no temperature gradient, $(\gamma+C)\phi=vF$ is solved by $\phi=vF/\gamma$, since $C$ gives zero on $v$. The particle current is $\langle v|\phi\rangle=\langle v|v\rangle F/\gamma$. To evaluate the norm, use $\partial f_0/\partial p_x=v_xf_0'$ and integrate by parts:
$$\langle v|v\rangle=-\frac1m\,2\int\frac{d^2k}{(2\pi)^2}\,p_x\frac{\partial f_0}{\partial p_x}=\frac nm .$$
With $F=-eE$ and charge $-e$ per particle,
$$\sigma=\frac{ne^2}{m\gamma}.$$
The operator $C$ has dropped out, however strong it is.

## The heat current

The heat current is $k_BT\langle vx|\phi\rangle$. Part of it is heat carried along by a common drift. Separate that part:
$$vx=a\,v+u,\qquad a=\frac{\langle v|vx\rangle}{\langle v|v\rangle},\qquad\langle v|u\rangle=0 .$$
With both forces present,
$$\phi=\frac{v}{\gamma}(F+aX)+wX,\qquad w=(\gamma+C)^{-1}u .$$
Because the operator is symmetric, $\langle v|w\rangle=\langle(\gamma+C)^{-1}v|u\rangle=\langle v|u\rangle/\gamma=0$. The particle current is therefore $\langle v|v\rangle(F+aX)/\gamma$.

Heat conductivity is measured with no electric current. A thermoelectric voltage then builds up until $F=-aX$, which removes the drift. What remains is $\phi=wX$, and the heat current is $k_BT\langle av+u|w\rangle X=k_BT\langle u|w\rangle X$. Inserting $X=-k_B\nabla T$,
$$\kappa=k_B^2T\,\langle u|(\gamma+C)^{-1}|u\rangle .$$
The open-circuit condition makes little difference in a strongly degenerate gas with many impurities, but it becomes essential as $\gamma\to0$, where the drift part would otherwise grow without bound. The drift part $av$ is as long-lived as the electric current; the part that survives in $\kappa$ is the part that collisions can attack.

Dividing by $\sigma T$, with $L=\kappa/(\sigma T)$,
$$L=\left(\frac{k_B}{e}\right)^2\frac{\gamma\,\langle u|(\gamma+C)^{-1}|u\rangle}{\langle v|v\rangle}.$$

**Without electron-electron collisions** this becomes $L_{\rm free}=(k_B/e)^2\langle u|u\rangle/\langle v|v\rangle$. In two dimensions $v_x^2$ averages to $\varepsilon/m$ and the density of states is constant, so the averages carry the weight $(-f_0')\varepsilon$ with $\varepsilon=\mu+k_BTx$. The function $-f_0'$ is even in $x$, and the mean of $x^2$ over it is $\pi^2/3$. Leaving out exponentially small terms from the band bottom,
$$a=\frac{\pi^2}{3}\frac{k_BT}{\mu},\qquad \frac{\langle vx|vx\rangle}{\langle v|v\rangle}=\frac{\pi^2}{3},\qquad \frac{L_{\rm free}}{L_0}=1-\frac{\pi^2}{3}\left(\frac{k_BT}{\mu}\right)^2 .$$
The last result is the second minus the square of the first, divided by $\pi^2/3$. Elastic impurity scattering thus leaves the Wiedemann-Franz ratio nearly intact in a degenerate gas: at each energy it relaxes the charge current and the heat current at the same rate.

**With collisions**, expand $u$ in the eigenmodes of $C$. If a fraction $P_j$ of $\langle u|u\rangle$ lies in modes of decay rate $c_j$, then
$$\frac{L}{L_{\rm free}}=\sum_jP_j\frac{\gamma}{\gamma+c_j}<1 .$$
The inequality is strict as soon as some of $u$ decays. The function $\gamma/(\gamma+c)$ is convex in $c$, so its average is at least its value at the average rate:
$$\frac{L}{L_{\rm free}}\ge\frac{\gamma}{\gamma+\bar c},\qquad\bar c=\frac{\langle u|C|u\rangle}{\langle u|u\rangle}.$$

Two limits show the physics. When impurities dominate, $L/L_{\rm free}\approx1-\bar c/\gamma$, a small correction. When $\gamma\to0$ and every mode in $u$ decays, $L/L_{\rm free}\to\gamma\sum_jP_j/c_j$, which vanishes. In that hydrodynamic limit $\kappa$ settles at a finite value set by electron-electron collisions, while $\sigma$ grows without bound.

## A gas whose collisions can all be listed

The result can be tested without an approximate collision operator. Put the momenta on integer points with $k^2\le60$, take $\varepsilon=k^2$, $\mu=28$ and $k_BT=4$, and give every collision that conserves momentum and energy the same strength apart from the Fermi factors. There are 185 states. The common strength is set so that $\bar c=3\gamma$.

Solving the Boltzmann equation under both forces, and imposing zero current, gives $L/L_{\rm free}=0.2708$. The mode sum gives the same number, and the lower bound is $1/(1+3)=0.25$. The conductivity with collisions divided by that without is 1.000000.

The same gas can be followed in time with impurities switched off. After a time $1/\bar c$ an initial electric current is still complete, while 0.397 of an initial heat current $u$ is left. The convexity argument applied to $e^{-ct}$ requires at least $e^{-1}=0.368$.

Now let collisions also transfer a reciprocal-lattice vector, here 16 units along either axis. Such umklapp collisions do not conserve momentum, so $Cv\neq0$. With them the conductivity falls to 0.26 of its collisionless value. What protects the electric current in the one-band model is momentum conservation together with $\mathbf v=\mathbf p/m$. In a band where velocity is not proportional to momentum, even collisions that conserve momentum can change the current.

A second kind of carrier can also remove the protection, if its ratio of charge to mass is different. For electrons and holes of equal mass, the electric current is proportional to the hole momentum minus the electron momentum. An electron-hole collision conserves their sum, not their difference, and so relaxes the electric current directly. The one-band result cannot be carried over to such a system.

## The Coulomb rate in GaAs

Consider a GaAs layer with rough typical values: density $2.5\times10^{11}$ cm$^{-2}$, effective mass $0.067\,m_e$, relative permittivity 12.9. Its Fermi energy is 8.93 meV, or 103.7 K, so at 5 K the gas is degenerate, with $T/T_F=0.048$. The formula above gives $L_{\rm free}/L_0=0.992$.

The statically screened interaction is
$$V(q)=\frac{e^2}{2\epsilon(q+q_s)}=\frac{\pi\hbar^2}{m}U(q),\qquad U=\frac{q_s}{q+q_s},\quad q_s=\frac{me^2}{2\pi\epsilon\hbar^2}.$$
For opposite spins the golden rule contains $V(q)^2$. For parallel spins it contains $\tfrac12[V(q)-V(q')]^2$, where $q'$ is the transfer with the final electrons exchanged and the half avoids double counting. Adding these and averaging over the exchange gives $W=V(q)^2+V(q')^2-V(q)V(q')$.

Use $E_F$, $k_F$ and $E_F/\hbar$ as units, so that $\varepsilon=k^2$, $\hbar^2/m=2$ and $V=2\pi U$; let $t=T/T_F$. Each initial momentum contributes $d^2k=\tfrac12d\varepsilon\,d\vartheta$. If $\boldsymbol\kappa$ and $\boldsymbol\kappa'$ are half the relative momenta before and after, energy conservation reads $2\kappa^2=2\kappa'^2$, and integrating the delta function over $\kappa'd\kappa'$ leaves $\tfrac14$. One overall direction gives $2\pi$. The golden-rule prefactor is $2\cdot2\pi/(4t)=\pi/t$, so
$$\langle\psi|C|\psi\rangle=\frac{\pi}{16\,t\,(2\pi)^5}\int d\varepsilon_1d\varepsilon_2\,d\varphi\,d\theta\;W f_1f_2(1-f_3)(1-f_4)(\Delta\psi)^2 ,$$
with $\varphi$ the angle between the initial momenta, $\theta$ the scattering angle, and $(\Delta\psi)^2$ averaged over the overall direction. The solution $\phi$ is expanded as $p$ times six functions of $x$.

**A correction to the printed numbers.** The Coulomb part of the numerical output was evaluated with $V=(\pi/2)U$ instead of $2\pi U$, an amplitude four times too small. Since $C$ is quadratic in $V$, its printed heat decay rates must be multiplied by 16. The printed Lorenz ratios can still be used, because $L/L_{\rm free}$ depends only on $C/\gamma$: a ratio printed for one mobility belongs, with the right interaction, to a mobility 16 times smaller. The printed electronic heat conductances must then be divided by 16. Two evaluations of one element of the collision integral, taken without exchange, agree to 0.02%, but both used the same amplitude, so this agreement tests the integration and not the strength.

At 5 K the corrected mean heat decay rate is
$$\bar c=16\times3.49\times10^9=5.6\times10^{10}\ \mathrm{s^{-1}}.$$
The row printed for $10^7$ cm²/Vs now describes a mobility of $6.25\times10^5$ cm²/Vs. There $\gamma=e/(m\times\text{mobility})=4.2\times10^{10}$ s$^{-1}$, and
$$\frac{L}{L_0}=0.44,\qquad \kappa=\frac{21.6}{16}=1.35\ \mathrm{nW/K}.$$
The single-rate bound is $0.992\times4.2/(4.2+5.6)=0.43$, so one average rate describes this case well. The momentum mean free path is 5.2 µm; with both rates acting, the corresponding length for heat is 2.2 µm.

With temperature and density fixed, the corrected rows show the approach to the hydrodynamic limit:

| Mobility (cm²/Vs) | $L/L_0$ | $\kappa$ (nW/K) |
|---|---:|---:|
| $6.25\times10^3$ | 0.98 | 0.030 |
| $6.25\times10^4$ | 0.88 | 0.27 |
| $6.25\times10^5$ | 0.44 | 1.35 |

The first tenfold rise in mobility raises $\kappa$ about ninefold, the second only fivefold. For still cleaner layers the bound on $L$ implies that $\kappa$ tends to at least $L_{\rm free}Tne^2/(m\bar c)=2.3$ nW/K. At $10^6$ cm²/Vs the bound gives $L/L_0\ge0.31$, and since $L$ falls as $\gamma$ falls, the value must also lie below 0.44.

At a fixed mobility of $6.25\times10^4$ cm²/Vs, $L/L_0$ is 0.99, 0.97, 0.88 and 0.71 at 1, 2, 5 and 10 K. Warming strengthens the violation because more states are open to electron-electron collisions. Between 1 and 2 K the heat decay rate grows as $T^{1.68}$, more slowly than $T^2$.

## How nearly unchanged is the electric current?

If the impurity rate depends on energy, $v$ is no longer an eigenmode of impurity scattering, and collisions can alter $\sigma$ slightly. Take $\gamma\propto1/\varepsilon$. Without electron-electron collisions each energy responds separately, and $\sigma\propto\langle v|\gamma^{-1}|v\rangle$. Very strong collisions force the common drift $\phi\propto v$; balancing total momentum then gives $\sigma\propto\langle v|v\rangle^2/\langle v|\gamma|v\rangle$. With the weight $(-f_0')\varepsilon$ the three averages are proportional to
$$\langle v|\gamma^{-1}|v\rangle\to\mu^2+\frac{\pi^2}{3}(k_BT)^2,\qquad\langle v|v\rangle\to\mu,\qquad\langle v|\gamma|v\rangle\to1,$$
so that
$$\frac{\sigma_{\rm strong}}{\sigma_{\rm none}}=\frac{\mu^2}{\mu^2+\pi^2(k_BT)^2/3}.$$
At 5 K this is a fall of 0.76%, and the direct solution with very strong collisions agrees. Since $\sigma$ decreases steadily as $C$ is strengthened, this is also the largest possible change for this $\gamma(\varepsilon)$. For $\gamma\propto\varepsilon^{-p}$ the largest fall grows roughly as $p^2$, to about 1.7% for $p=1.5$ and 4.7% for $p=2.5$, so a steeper energy dependence, such as that of remote donors, leaves the current somewhat less protected. For comparison, with constant $\gamma$ and a mobility of $6.25\times10^5$ cm²/Vs, electron-electron collisions lower the heat conductivity at 5 K by more than half. Nonparabolicity of the band, at a rough 0.6 per eV, puts less than one part in a million of the squared norm of the electric current outside momentum.

## Beside a real layer

Modulation-doped GaAs layers can reach a mobility of $6.25\times10^5$ cm²/Vs, and the best samples are far cleaner. The least certain input is the interaction. Here $r_s=1.1$, so the golden rule with a screened potential is an estimate, and Landau-parameter corrections are left out. The effect of other choices was computed at $6.25\times10^4$ cm²/Vs, where $L/L_0=0.878$: dynamic screening gives 0.887, a layer 10 nm deep gives 0.892, and omitting exchange gives 0.805. If each choice changes the effective heat rate by the same fraction at $6.25\times10^5$ cm²/Vs, the value 0.44 becomes about 0.47, 0.48 and 0.31. If deformation-potential phonons are treated as elastic scatterers, they add about $2.3\times10^9$ s$^{-1}$ to $\gamma$ in an unscreened equipartition estimate with a deformation potential of 8 eV and a layer 10 nm deep, which raises 0.44 by about 0.01. The rate goes as the square of the deformation potential: 13.5 eV, near the upper end of the values used for such layers, gives $6.6\times10^9$ s$^{-1}$ and a rise of about 0.035. Their energy exchange with the electrons, which also relaxes the heat current and so acts the other way, is not included, and neither are piezoelectric phonons. A fair reading is therefore a ratio between roughly 0.3 and 0.5, not a second decimal.

Two further conditions matter in a device. If the edges of a channel scatter electrons diffusely, they take up momentum, and the channel must be many times wider than the 5.2 µm mean free path for the assumption of a uniform wide sample to hold. And the wafer conducts heat in parallel: for a thickness of 0.5 mm, a rough Debye estimate with the phonon mean free path equal to that thickness gives 0.10 W/K, nearly $10^8$ times the electronic value. To see the reduced ratio, a measurement must therefore sense the temperature of the electrons and not that of the wafer. It must do so over distances short enough that the electrons do not first lose their heat to the lattice, yet long compared with their mean free path, since the model describes diffusive conduction. At 5 K and a mobility of $6.25\times10^5$ cm²/Vs, a rough estimate with acoustic phonons puts the distance over which the electrons lose their heat at about 11 to 26 µm, for a deformation potential of 8 to 12 eV and depending on how strongly the phonon coupling is screened. That is only about two to five times the momentum mean free path, so the usable range is narrow.

The numerical output follows; its Coulomb rows are to be read with the factor of 16 explained above. Its row for $L/L_0$ with phonons combines the uncorrected collision rate with a physical phonon rate, so it cannot be rescaled and is not used here.

## Computed results

```
Lattice: states 185, normal collisions 173241, umklapp 46724 (counts)
Lattice: mean heat decay rate / gamma = 3.0 (ratio)
Lattice: sigma with/without collisions = 1.000000 (ratio)
Lattice: L/L_free, solved = 0.270804 (ratio)
Lattice: L/L_free, spectral formula = 0.270804 (ratio)
Lattice: single-rate lower bound = 0.2500 (ratio)
Lattice: sigma with umklapp / without collisions = 0.2582 (ratio)
Lattice: charge current left after one heat time = 1.000000 (ratio)
Lattice: heat current u left after one heat time = 0.3969 (ratio)
Effective mass = 0.067 m_e; permittivity = 12.9 (relative)
Density = 2.50e+11 cm^-2; mobility = 1.0e+06 cm2/Vs
Main temperature = 5.0 K; Fermi temperature = 103.7 K
Fermi energy = 8.93 meV; T/T_F = 0.0482
Fermi velocity = 2.166e+05 m/s; k_F = 0.1253 nm^-1
Screening wave number = 0.1963 nm^-1; r_s = 1.11
Impurity rate gamma = 2.625e+10 s^-1
Mean heat decay rate = 3.493e+09 s^-1; over gamma = 0.133
Momentum mean free path = 8.25 um
Heat mean free path, both rates = 7.28 um
Collision integral, sampled/transfer quadrature = 0.9998 (ratio)
L0 = 2.4430e-08 W Ohm/K^2
L_free/L0 = 0.9923 (ratio)
L/L0, single-rate lower bound = 0.8758 (ratio)
L/L0, four basis functions = 0.8777 (ratio)
L/L0, six basis functions = 0.8780 (ratio)
L/L0, second sampling = 0.8779 (ratio)
Sheet conductivity = 40.05 mS
Electronic sheet heat conductance = 4.296 nW/K
Same from L0 = 4.893 nW/K
T =  1.0 K: mean heat decay rate = 2.493e+08 s^-1, L/L0 = 0.9903
T =  2.0 K: mean heat decay rate = 8.007e+08 s^-1, L/L0 = 0.9694
T =  5.0 K: mean heat decay rate = 3.493e+09 s^-1, L/L0 = 0.8780
T = 10.0 K: mean heat decay rate = 1.001e+10 s^-1, L/L0 = 0.7082
Exponent of heat decay rate, 1 to 2 K = 1.683 (power of T)
Mobility 1e+05 cm2/Vs, 5 K: L/L0 = 0.9794, kappa = 0.479 nW/K
Mobility 1e+06 cm2/Vs, 5 K: L/L0 = 0.8780, kappa = 4.296 nW/K
Mobility 1e+07 cm2/Vs, 5 K: L/L0 = 0.4418, kappa = 21.616 nW/K
L/L0 without exchange = 0.8052 (ratio)
L/L0 with dynamic screening estimate = 0.8872 (ratio)
L/L0 with layer depth 10 nm = 0.8924 (ratio)
gamma ~ 1/energy: sigma change by collisions = -0.087 %
gamma ~ 1/energy: strong-collision limit = -0.760 %
gamma ~ 1/energy: L/L0 = 0.8738 (ratio)
Nonparabolicity 0.6 /eV: current not momentum = 8.54e-07 (share)
Deformation phonon rate = 2.32e+09 s^-1; L/L0 with it = 0.8861
Wafer 0.5 mm: lattice sheet heat conductance = 1.040e-01 W/K
Wafer lattice / electronic heat conductance = 2.42e+07 (ratio)
```
